# The Generalized Kadanoff-Baym Ansatz: Exact Reconstruction and a Solvable Test: a program that tests the result

```python
"""Generalized Kadanoff-Baym ansatz (GKBA) for a non-interacting level.
Result under test, for t > tp > 0 and no initial level-lead correlation:
 G<(t,tp) = i GR(t,tp) G<(tp,tp)
   + int_tp^t dt1 int_0^tp dt2 GR(t,t1)[SR(t1,t2)G<(t2,tp)+S<(t1,t2)GA(t2,tp)]
The first term is the GKBA. SR, S< are retarded and lesser self-energies.
hbar = 1, energies in units of Gamma, times in 1/Gamma, lead mu = 0.
g(t) = i GR(t); n(t) = -i G<(t,t); kT = thermal energy; W = band half-width.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import expit

GAMMA, EPS = 1.0, 1.0
x_leg, w_leg = np.polynomial.legendre.leggauss(80)
X, WT = (x_leg + 1) / 2, w_leg / 2          # Gauss rule on [0, 1]


def diagonalize(level, bath, coupling):
    h = np.diag(np.concatenate(([level], bath)))
    h[0, 1:] = h[1:, 0] = coupling
    return np.linalg.eigh(h)


def row(t, energies, vectors):
    """Row of the one-particle propagator that starts on the level."""
    return (vectors[0] * np.exp(-1j * energies * t)) @ vectors.T


# --- Reconstruction equation with a finite lead, from diagonalization
bath = np.linspace(-3, 3, 30)
v2 = GAMMA * (bath[1] - bath[0]) / (2 * np.pi)
en, vec = diagonalize(0.4, bath, np.sqrt(v2))
f_bath = expit(-bath / 0.5)
occ = np.concatenate(([0.7], f_bath))
t, tp = 3.5, 2.0


def lesser_finite(a, b):
    return 1j * np.sum(row(a, en, vec) * occ * row(b, en, vec).conj())


def u00(a):
    return row(a, en, vec)[0]


t1, t2 = tp + (t - tp) * X, tp * X
phase = np.exp(-1j * (t1[:, None, None] - t2[None, :, None]) * bath)
sig_r = -1j * v2 * phase.sum(axis=2)
sig_l = 1j * v2 * (phase @ f_bath)
gr = np.array([-1j * u00(t - a) for a in t1])
ga = np.array([1j * np.conj(u00(tp - b)) for b in t2])
gl = np.array([lesser_finite(b, tp) for b in t2])
left, right = (t - tp) * WT * gr, tp * WT
part_r = left @ sig_r @ (right * gl)
part_l = left @ sig_l @ (right * ga)
fin_exact = lesser_finite(t, tp)
fin_gkba = u00(t - tp) * lesser_finite(tp, tp)
closure = abs(fin_exact - fin_gkba - part_r - part_l)
assert closure < 1e-9
assert abs(fin_exact - fin_gkba) > 1e3 * closure


def show(label, z):
    print(f"{label}: {z.real:+.5f} {z.imag:+.5f}i")


print("Units: energy Gamma, time 1/Gamma, G< dimensionless")
print("FINITE LEAD: 30 levels in [-3,3], level 0.4, kT=0.5, n0=0.7")
print(f"t = {t}, t' = {tp}")
show("exact G<", fin_exact)
show("GKBA G<", fin_gkba)
show("memory term with Sigma^R", part_r)
show("memory term with Sigma^<", part_l)
print(f"closure error of reconstruction equation: {closure:.1e}")

# --- Wide-band lead: exact transient as a frequency integral
CUT, STEP = 400.0, 0.01
omega = np.linspace(-CUT, CUT, int(round(2 * CUT / STEP)) + 1)


def g(t):
    return np.exp(-1j * EPS * t - GAMMA * t / 2)


def amplitude(t):
    return (np.exp(-1j * omega * t) - g(t)) / (omega - EPS + 0.5j * GAMMA)


def lesser(t, tp, kT):
    """Initially empty level; non-oscillating tail below -CUT is added."""
    body = np.sum(expit(-omega / kT) * amplitude(t) * amplitude(tp).conj())
    tail = (float(t == tp) + g(t) * np.conj(g(tp))) / (CUT + EPS)
    return 1j * GAMMA / (2 * np.pi) * (body * STEP + tail)


def gkba(t, tp, kT):
    return g(t - tp) * lesser(tp, tp, kT)


def straddling(t, tp, kT):
    """Memory integral in time; two triangles remove the corner singularity."""
    tau, total = t - tp, 0
    a, b = X[:, None], X[None, :]
    weight = WT[:, None] * WT[None, :] * tau * tp * a
    for s, u in ((tau * a, tp * a * b), (tau * a * b, tp * a)):
        sigma = -GAMMA * kT / (2 * np.sinh(np.pi * kT * (s + u)))
        total += np.sum(weight * g(tau - s) * sigma * np.conj(g(u)))
    return total


# Transient formula against a diagonalized discrete wide band
half_band, n_bath = 60.0, 1200
d_e = 2 * half_band / n_bath
wide = -half_band + d_e * (np.arange(n_bath) + 0.5)
ew, vw = diagonalize(EPS, wide, np.sqrt(GAMMA * d_e / (2 * np.pi)))
occ_w = np.concatenate(([0.0], expit(-wide)))
dev = 0.0
for a, b in ((2, 2), (3, 2), (5, 1), (4, 4)):
    direct = 1j * np.sum(row(a, ew, vw) * occ_w * row(b, ew, vw).conj())
    dev = max(dev, abs(direct - lesser(a, b, 1.0)))
# finite band edge changes the result at order Gamma/(pi*half_band)
assert dev < 2 * GAMMA / (np.pi * half_band)

mem_dev = 0.0
for kT in (0.1, 0.5, 1.0):
    for a, b in ((3, 2), (2.5, 0.5), (5, 3)):
        diff = lesser(a, b, kT) - gkba(a, b, kT)
        mem_dev = max(mem_dev, abs(diff - straddling(a, b, kT)))
assert mem_dev < 1e-5   # frequency cutoff leaves errors near 1e-6


# Density from its own equation of motion, no ansatz involved
def density_from_rate(t, kT):
    total = 0.0
    for s, w in zip(t * X, t * WT):
        tau = s * X
        kernel = np.sin(EPS * tau) * np.exp(-GAMMA * tau / 2)
        memory = np.sum(s * WT * kernel / np.sinh(np.pi * kT * tau))
        source = GAMMA / 2 - GAMMA * kT * memory
        total += w * np.exp(-GAMMA * (t - s)) * source
    return total


n_dev = max(abs(density_from_rate(a, 1.0) - lesser(a, a, 1.0).imag)
            for a in (0.5, 2.0, 4.0))
assert n_dev < 1e-5

print("WIDE BAND: eps-mu=1, n0=0, kT=1, t'=2, t=3")
print(f"n(t') = {lesser(2, 2, 1.0).imag:.5f}")
show("exact G<", lesser(3, 2, 1.0))
show("GKBA G<", gkba(3, 2, 1.0))
show("memory integral", straddling(3, 2, 1.0))
print(f"largest mismatch, difference vs memory integral: {mem_dev:.1e}")
print(f"largest deviation from discrete band +-60: {dev:.4f}")
print(f"largest density mismatch with rate equation: {n_dev:.1e}")

# Uniform error bound Gamma/(8 kT)
moment = quad(lambda y: y / np.sinh(y) if y > 0 else 1.0, 0, 60)[0]
assert abs(moment - np.pi**2 / 4) < 1e-8
print("kT | largest sampled |error| | bound Gamma/(8kT)")
for kT in (0.1, 0.5, 1.0, 5.0, 20.0):
    worst = 0.0
    for b in (0.5, 1.0, 2.0, 4.0, 8.0):
        n_b = lesser(b, b, kT)
        for tau in (0.1, 0.25, 0.5, 1.0, 2.0, 4.0):
            worst = max(worst, abs(lesser(b + tau, b, kT) - g(tau) * n_b))
    bound = GAMMA / (8 * kT)
    assert worst <= bound
    print(f"{kT:5.1f} | {worst:.5f} | {bound:.5f}")

hot = 20.0
ratio = (lesser(2.5, 2, hot) - gkba(2.5, 2, hot)) / (-g(0.5) / (8 * hot))
assert abs(ratio - 1) < 0.06   # next order is (eps-mu)/kT
show("kT=20, t'=2, t=2.5: error / [-g Gamma/(8kT)]", ratio)

# Slow thermal tail at low temperature, in the steady state
cold, late = 0.05, 40.0
tail20, tail30 = (abs(lesser(late + d, late, cold)) for d in (20.0, 30.0))
rate = np.log(tail20 / tail30) / 10
assert abs(rate / (np.pi * cold) - 1) < 0.01
gk20 = abs(gkba(late + 20, late, cold))
print("LOW TEMPERATURE: kT=0.05, t'=40")
print(f"decay rate of exact |G<|, t-t' from 20 to 30: {rate:.4f}")
print(f"pi kT = {np.pi * cold:.4f}; GKBA decay rate = {GAMMA / 2:.4f}")
print(f"t-t'=20: exact |G<| = {tail20:.2e}, GKBA |G<| = {gk20:.2e}")


# --- Lorentzian band of half-width W, empty lead, filled level
def g_band(t, W):
    root = np.sqrt(complex(W * W - 2 * GAMMA * W))
    p, m = (-W + root) / 2, (-W - root) / 2
    return ((p * np.exp(m * t) - m * np.exp(p * t)) / (p - m)).real


def march(W, h, steps):
    """Trapezoidal solution of the closed GKBA density equation."""
    times = h * np.arange(steps + 1)
    k = GAMMA * W * np.exp(-W * times) * g_band(times, W)
    n = np.zeros(steps + 1)
    n[0], old = 1.0, 0.0
    for j in range(1, steps + 1):
        known = h * (k[j] * n[0] / 2 + k[j - 1:0:-1] @ n[1:j])
        n[j] = (n[j - 1] - h / 2 * (old + known)) / (1 + h * h * k[0] / 4)
        old = known + h * k[0] * n[j] / 2
    return times, n


def gkba_rate(W):
    """Slowest pole of the Laplace-transformed GKBA density equation."""
    poly = np.polymul([1, 0], [1, 3 * W, 2 * W * W + GAMMA * W / 2])
    poly = np.polyadd(poly, GAMMA * W * np.array([1, 2 * W]))
    slow = max(np.roots(poly), key=lambda z: z.real)
    assert abs(slow.imag) < 1e-10
    return -slow.real


def exact_rate(W):
    return W - np.sqrt(W * W - 2 * GAMMA * W)


a, b, W = 3.0, 1.0, 5.0
tau = a - b
int_late = np.sum(tau * WT * g_band(tau - tau * X, W) * np.exp(-W * tau * X))
int_early = np.sum(b * WT * g_band(b - b * X, W) * np.exp(-W * b * X))
memory = -GAMMA * W / 2 * g_band(b, W) * int_late * int_early
two_exact = g_band(a, W) * g_band(b, W)
two_gkba = g_band(tau, W) * g_band(b, W)**2
assert abs(two_exact - two_gkba - memory) < 1e-10

print("FINITE BAND: empty lead, n0=1, frame rotating at eps")
print("W=5, t'=1, t=3: Im G< exact, GKBA, memory term")
print(f"{two_exact:.5f}, {two_gkba:.5f}, {memory:.5f}")
errors = {}
for W in (5.0, 20.0):
    times, n = march(W, 0.002, 3000)
    exact_n = g_band(times, W)**2
    errors[W] = np.max(np.abs(n - exact_n))
    seen = np.log(n[2500] / n[3000])
    seen_exact = np.log(exact_n[2500] / exact_n[3000])
    assert abs(seen / gkba_rate(W) - 1) < 1e-3
    assert abs(seen_exact / exact_rate(W) - 1) < 1e-3
    print(f"W={W:.0f}: largest density error {errors[W]:.5f}")
    print(f"  decay rate exact {exact_rate(W):.5f}, GKBA {gkba_rate(W):.5f}")
    for j in (500, 1000):
        print(f"  t={times[j]:.0f}: n exact {exact_n[j]:.5f}, GKBA {n[j]:.5f}")
assert errors[20.0] < 0.5 * errors[5.0]

W = 200.0
c_exact = (exact_rate(W) - GAMMA) * W / GAMMA**2
c_gkba = (gkba_rate(W) - GAMMA) * W / GAMMA**2
assert abs(c_exact - 0.5) < 0.02 and abs(c_gkba - 0.75) < 0.02
print("W=200: coefficient of Gamma^2/W in the decay rate")
print(f"exact {c_exact:.4f}, GKBA {c_gkba:.4f}")
print("done: every assertion held")
```

It prints:

```
Units: energy Gamma, time 1/Gamma, G< dimensionless
FINITE LEAD: 30 levels in [-3,3], level 0.4, kT=0.5, n0=0.7
t = 3.5, t' = 2.0
exact G<: +0.01671 +0.18381i
GKBA G<: +0.12712 +0.14702i
memory term with Sigma^R: -0.00951 -0.00636i
memory term with Sigma^<: -0.10089 +0.04316i
closure error of reconstruction equation: 2.5e-16
WIDE BAND: eps-mu=1, n0=0, kT=1, t'=2, t=3
n(t') = 0.28882
exact G<: +0.08836 +0.12844i
GKBA G<: +0.14741 +0.09465i
memory integral: -0.05905 +0.03379i
largest mismatch, difference vs memory integral: 1.1e-06
largest deviation from discrete band +-60: 0.0016
largest density mismatch with rate equation: 1.7e-06
kT | largest sampled |error| | bound Gamma/(8kT)
  0.1 | 0.13413 | 1.25000
  0.5 | 0.10277 | 0.25000
  1.0 | 0.07419 | 0.12500
  5.0 | 0.02160 | 0.02500
 20.0 | 0.00594 | 0.00625
kT=20, t'=2, t=2.5: error / [-g Gamma/(8kT)]: +0.99907 +0.02736i
LOW TEMPERATURE: kT=0.05, t'=40
decay rate of exact |G<|, t-t' from 20 to 30: 0.1572
pi kT = 0.1571; GKBA decay rate = 0.5000
t-t'=20: exact |G<| = 1.71e-03, GKBA |G<| = 6.74e-06
FINITE BAND: empty lead, n0=1, frame rotating at eps
W=5, t'=1, t=3: Im G< exact, GKBA, memory term
0.13738, 0.15694, -0.01956
W=5: largest density error 0.01988
  decay rate exact 1.12702, GKBA 1.23429
  t=1: n exact 0.42290, GKBA 0.40672
  t=2: n exact 0.13773, GKBA 0.12003
W=20: largest density error 0.00478
  decay rate exact 1.02633, GKBA 1.04081
  t=1: n exact 0.37796, GKBA 0.37321
  t=2: n exact 0.13543, GKBA 0.13179
W=200: coefficient of Gamma^2/W in the decay rate
exact 0.5025, GKBA 0.7560
done: every assertion held
```
